# Spreading resistance of an equipotential circular aperture on a drift region: verification in Python

```python
# Result under test: an equipotential disc of radius a on an otherwise
# insulated half-space of uniform resistivity rho has resistance rho/(4a).
# r, z: cylindrical radius and depth; phi: potential, zero at infinity.
# In the tests a = rho = disc voltage = 1, so resistance is in rho/a.
# Also tested: current profile, finite thickness h, and anisotropy.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import ellipkm1
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def ring_kernel(r, source_r, z=0.0):
    """Potential per unit current density and source width of a ring."""
    far2 = (r + source_r)**2 + z**2
    near2 = (r - source_r)**2 + z**2
    return 2 * source_r * ellipkm1(near2 / far2) / (np.pi * np.sqrt(far2))


def potential(r, z):
    """Derived closed-form potential."""
    return 2 / np.pi * np.arcsinh((z + 1j) / r).imag


def solve_rings(count):
    """Solve for piecewise constant current density at unit potential."""
    edges = np.sin(np.linspace(0, np.pi / 2, count + 1))
    centres = (edges[1:] + edges[:-1]) / 2
    half = np.diff(edges) / 2
    nodes, weights = np.polynomial.legendre.leggauss(16)
    t, weights = (nodes + 1) / 2, weights / 2
    offset = half[:, None] * t**2
    width = 2 * half[:, None] * t * weights
    matrix = np.zeros((count, count))
    for sign in (-1, 1):
        source = centres[:, None] + sign * offset
        values = ring_kernel(centres[:, None, None], source[None])
        matrix += np.sum(values * width[None], axis=2)
    area = np.pi * np.diff(edges**2)
    density = np.linalg.solve(matrix, np.ones(count))
    uniform_resistance = area @ matrix.sum(axis=1) / np.pi**2
    return centres, area, density, uniform_resistance


def graded_edges(first, ratio, length):
    count = int(np.ceil(np.log(1 + length * (ratio - 1) / first)
                        / np.log(ratio)))
    widths = ratio**np.arange(count)
    return np.r_[0, length * np.cumsum(widths) / widths.sum()]


def layer_resistance(h, rho_z=1.0, depletion=0.0, ratio=1.05, first=1e-3):
    """Finite volumes; lateral resistivity 1, grounded base at depth h."""
    inner = 1 - graded_edges(first, ratio, 1)[::-1]
    outer = 1 + graded_edges(first, ratio, 8 * h - 1)[1:]
    re = np.r_[inner, outer]
    ze = graded_edges(first, ratio, h)
    if depletion > 0:
        ze[np.argmin(abs(ze - depletion))] = depletion
    rc, zc = (re[1:] + re[:-1]) / 2, (ze[1:] + ze[:-1]) / 2
    area, dz = np.pi * np.diff(re**2), np.diff(ze)
    conducting = ~((rc[:, None] > 1) & (zc[None] < depletion))
    index = np.arange(rc.size * zc.size).reshape(rc.size, zc.size)
    side = (2 * np.pi * re[1:-1] / np.diff(rc))[:, None] * dz
    side = side * conducting[1:] * conducting[:-1]
    down = area[:, None] / (rho_z * np.diff(zc))
    down = down * conducting[:, 1:] * conducting[:, :-1]
    diagonal = np.zeros(index.shape)
    diagonal[1:] += side
    diagonal[:-1] += side
    diagonal[:, 1:] += down
    diagonal[:, :-1] += down
    top = np.where(rc < 1, area / (rho_z * zc[0]), 0)
    diagonal[:, 0] += top
    diagonal[:, -1] += area / (rho_z * (h - zc[-1]))
    diagonal[~conducting] = 1
    s1, s2 = index[1:].ravel(), index[:-1].ravel()
    d1, d2 = index[:, 1:].ravel(), index[:, :-1].ravel()
    rows = np.r_[index.ravel(), s1, s2, d1, d2]
    cols = np.r_[index.ravel(), s2, s1, d2, d1]
    data = np.r_[diagonal.ravel(), -side.ravel(), -side.ravel(),
                 -down.ravel(), -down.ravel()]
    matrix = coo_matrix((data, (rows, cols))).tocsc()
    rhs = np.zeros(index.shape)
    rhs[:, 0] = top
    phi = spsolve(matrix, rhs.ravel()).reshape(index.shape)
    return 1 / np.sum(top * (1 - phi[:, 0]))


# Complex-shifted inverse distance is harmonic.
rs, zs, ts = sp.symbols("r z tau", real=True)
shifted = 1 / sp.sqrt(rs**2 + (zs + sp.I * ts)**2)
laplacian = (sp.diff(shifted, rs, 2) + sp.diff(shifted, rs) / rs
             + sp.diff(shifted, zs, 2))
laplace_value = complex(sp.N(laplacian.subs({rs: 0.7, zs: 0.4, ts: 0.6})))
assert abs(laplace_value) < 1e-10

# Coulomb sum of the derived current density against the potential.
potential_errors = []
for r, z in ((0.4, 0.0), (1.5, 0.0), (0.9, 0.3), (2.0, 0.5)):
    split = [np.arcsin(r)] if r < 1 else None
    coulomb = quad(lambda angle: 2 / np.pi * ring_kernel(
        r, np.sin(angle), z), 0, np.pi / 2, points=split, limit=200)[0]
    potential_errors.append(abs(coulomb - potential(r, z)))
    if z > 0:
        line = quad(lambda tau: (1 / np.sqrt(
            r**2 + (z + 1j * tau)**2 + 0j)).real / np.pi, -1, 1)[0]
        assert abs(line - potential(r, z)) < 1e-8
assert max(potential_errors) < 1e-6

# Normal derivative at the surface, on and off the disc.
step = 1e-6
for r in (0.5, 0.8, 1.3, 2.0):
    slope = (potential(r, 2 * step) - potential(r, step)) / step
    expected = -2 / np.pi / np.sqrt(1 - r**2) if r < 1 else 0
    assert abs(slope - expected) < 1e-4


# Current through a finite hemisphere, and far-field amplitude.
def hemisphere_integrand(angle, radius=3.0, delta=1e-4):
    sine, cosine = np.sin(angle), np.cos(angle)
    derivative = (potential((radius + delta) * sine,
                            (radius + delta) * cosine)
                  - potential((radius - delta) * sine,
                              (radius - delta) * cosine)) / (2 * delta)
    return -2 * np.pi * radius**2 * sine * derivative


hemisphere_current = quad(hemisphere_integrand, 0, np.pi / 2)[0]
assert abs(hemisphere_current - 4) < 1e-5
assert abs(1000 * potential(600.0, 800.0) - 2 / np.pi) < 1e-5

# Resistance and profile from the integral equation.
_, area_coarse, density_coarse, _ = solve_rings(60)
centres, ring_area, density, uniform_R = solve_rings(120)
ring_R_coarse = 1 / (area_coarse @ density_coarse)
ring_R = 1 / (ring_area @ density)
assert abs(ring_R / 0.25 - 1) < 3e-3
profile = 2 / np.pi / np.sqrt(1 - centres[:80]**2)
profile_error = np.max(abs(density[:80] / profile - 1))
assert profile_error < 0.01
outer_share = ring_area[80:] @ density[80:] / (ring_area @ density)
share_radius = np.sin(np.pi / 3)
assert abs(outer_share - np.sqrt(1 - share_radius**2)) < 0.01
assert abs(uniform_R / (8 / (3 * np.pi**2)) - 1) < 3e-3

# Rough GaN vertical-device inputs, held in SI units.
q, kB, T = const.e, const.k, 300.0
a, h, n, mobility, voltage = 2e-6, 14e-6, 1e22, 0.1, 0.1
epsilon, mass = 9 * const.epsilon_0, 0.2 * const.m_e
band_bending, donor_energy = 1.0, 0.02 * q
contact_resistivity, thermal_conductivity = 1e-10, 200.0
vertical_ratio, hot_T, mobility_exponent = 1.1, 425.0, 1.5
saturation_speed, breakdown_field = 2e5, 3e8
rho = 1 / (q * n * mobility)
R = rho / (4 * a)
current = voltage / R
thickness = h / a
depletion = np.sqrt(2 * epsilon * band_bending / (q * n))

# Finite thickness, strong anisotropy, and surface depletion.
flat_coarse = layer_resistance(thickness, ratio=1.10, first=2e-3)
flat_R = layer_resistance(thickness)
flat_formula = 0.25 - np.log(2) / (2 * np.pi * thickness)
assert abs(flat_R / flat_formula - 1) < 5e-3
aniso_R = layer_resistance(thickness, rho_z=2.0)
aniso_formula = np.sqrt(2) * (
    0.25 - np.log(2) / (2 * np.pi * thickness * np.sqrt(2)))
assert abs(aniso_R / aniso_formula - 1) < 5e-3
depleted_R = layer_resistance(thickness, depletion=depletion / a)
depleted_coarse = layer_resistance(
    thickness, depletion=depletion / a, ratio=1.10, first=2e-3)
depletion_rise = (depleted_R - flat_R) / 0.25
column_rise = 4 * depletion / (np.pi * a)
assert column_rise - 0.01 < depletion_rise < column_rise + 0.085

# Sizes of other neglected effects.
Nc = 2 * (mass * kB * T / (2 * np.pi * const.hbar**2))**1.5
trap_factor = 2 * n / Nc * np.exp(donor_energy / (kB * T))
ionized = (-1 + np.sqrt(1 + 4 * trap_factor)) / (2 * trap_factor)
debye = np.sqrt(epsilon * kB * T / (q**2 * n))
free_path = mobility * mass / q * np.sqrt(3 * kB * T / mass)
mean_field = rho * current / (np.pi * a**2)
edge_field = 2 * voltage / (np.pi * np.sqrt(a**2 - (a - debye)**2))
heating = voltage * current / (4 * thermal_conductivity * a)
off_field = q * n * h / epsilon
hot_factor = (hot_T / T)**mobility_exponent

print(f"Integral-equation R, 60 rings: {ring_R_coarse:.6f} rho/a")
print(f"Integral-equation R, 120 rings: {ring_R:.6f} rho/a")
print(f"Largest profile error for r<0.866a: {100*profile_error:.3f} %")
print(f"Largest potential error: {max(potential_errors):.1e} V0")
print(f"Hemisphere current: {hemisphere_current:.6f} a V0/rho")
print(f"Current share outside r={share_radius:.4f}a: {outer_share:.4f}")
print(f"Uniform-injection R: {uniform_R:.5f} rho/a")
print(f"Axial potential at depth a: {potential(1e-9, 1.0):.4f} V0")
print(f"Axial depth for 90% drop: {1/np.tan(0.05*np.pi):.3f} a")
print(f"Layer R, coarse mesh: {flat_coarse:.6f} rho/a")
print(f"Layer R, fine mesh: {flat_R:.6f} rho/a")
print(f"Layer mesh shift: {100*(flat_R/flat_coarse-1):.3f} %")
print(f"Layer R, image formula: {flat_formula:.6f} rho/a")
print(f"Layer R, rho_z/rho_r=2, numerical: {aniso_R:.6f} rho_r/a")
print(f"Layer R, rho_z/rho_r=2, formula: {aniso_formula:.6f} rho_r/a")
print(f"Input electron density: {n/1e6:.2e} cm^-3")
print(f"Input mobility: {mobility*1e4:.0f} cm2/Vs")
print(f"Input aperture radius: {a*1e6:.2f} um")
print(f"Input drift thickness: {h*1e6:.1f} um")
print(f"Input voltage drop: {voltage:.2f} V")
print(f"Input temperature: {T:.0f} K")
print(f"Drift resistivity: {rho*100:.4f} ohm cm")
print(f"Half-space spreading resistance: {R:.1f} ohm")
print(f"Half-space current: {current*1e3:.4f} mA")
print(f"Layer resistance, numerical: {flat_R*rho/a:.1f} ohm")
print(f"Thickness change from half-space: {100*(flat_R/0.25-1):.2f} %")
print(f"Straight-column resistance: {rho*h/(np.pi*a**2):.0f} ohm")
print(f"Input surface band bending: {band_bending:.1f} eV")
print(f"Surface depletion depth: {depletion*1e9:.0f} nm")
print(f"Depletion rise / half-space R: {100*depletion_rise:.1f} %")
print(f"Depleted-layer resistance: {depleted_R*rho/a:.0f} ohm")
print(f"Depleted mesh shift: {100*(depleted_R/depleted_coarse-1):.2f} %")
print(f"Input vertical/lateral resistivity: {vertical_ratio:.2f}")
print(f"Anisotropy rise: {100*(np.sqrt(vertical_ratio)-1):.1f} %")
print(f"Input contact resistivity: {contact_resistivity*1e4:.1e} ohm cm2")
print(f"Contact/R: {100*contact_resistivity/(np.pi*a**2*R):.2f} %")
print(f"Input mass: {mass/const.m_e:.2f} electron masses")
print(f"Input donor energy: {donor_energy/q:.3f} eV")
print(f"Ionized share if donor density=n: {100*ionized:.1f} %")
print(f"Density / conduction-band Nc: {100*n/Nc:.2f} %")
print(f"Debye length: {debye*1e9:.1f} nm")
print(f"Mean free path / radius: {100*free_path/a:.2f} %")
print(f"Mean aperture field: {mean_field/1e8:.6f} MV/cm")
print(f"Field one Debye length inside edge: {edge_field/1e8:.6f} MV/cm")
print(f"Input saturation speed: {saturation_speed*100:.1e} cm/s")
print(f"Edge speed/saturation: {100*mobility*edge_field/saturation_speed:.1f} %")
print(f"Input thermal conductivity: {thermal_conductivity/100:.1f} W/cmK")
print(f"Self-heating estimate: {heating:.4f} K")
print(f"Input relative permittivity: {epsilon/const.epsilon_0:.1f}")
print(f"Planar fully depleted peak field: {off_field/1e8:.2f} MV/cm")
print(f"Input breakdown field: {breakdown_field/1e8:.1f} MV/cm")
print(f"Input operating temperature: {hot_T:.0f} K")
print(f"Input mobility-law exponent: {mobility_exponent:.1f}")
print(f"Hot resistance factor: {hot_factor:.2f}")
print(f"Hot half-space resistance: {R*hot_factor:.0f} ohm")
print("no test failed")
```

It prints:

```
Integral-equation R, 60 rings: 0.250017 rho/a
Integral-equation R, 120 rings: 0.250004 rho/a
Largest profile error for r<0.866a: 0.008 %
Largest potential error: 4.2e-15 V0
Hemisphere current: 4.000000 a V0/rho
Current share outside r=0.8660a: 0.5000
Uniform-injection R: 0.27019 rho/a
Axial potential at depth a: 0.5000 V0
Axial depth for 90% drop: 6.314 a
Layer R, coarse mesh: 0.234754 rho/a
Layer R, fine mesh: 0.234469 rho/a
Layer mesh shift: -0.122 %
Layer R, image formula: 0.234240 rho/a
Layer R, rho_z/rho_r=2, numerical: 0.338087 rho_r/a
Layer R, rho_z/rho_r=2, formula: 0.337794 rho_r/a
Input electron density: 1.00e+16 cm^-3
Input mobility: 1000 cm2/Vs
Input aperture radius: 2.00 um
Input drift thickness: 14.0 um
Input voltage drop: 0.10 V
Input temperature: 300 K
Drift resistivity: 0.6242 ohm cm
Half-space spreading resistance: 780.2 ohm
Half-space current: 0.1282 mA
Layer resistance, numerical: 731.7 ohm
Thickness change from half-space: -6.21 %
Straight-column resistance: 6954 ohm
Input surface band bending: 1.0 eV
Surface depletion depth: 315 nm
Depletion rise / half-space R: 23.8 %
Depleted-layer resistance: 917 ohm
Depleted mesh shift: -0.10 %
Input vertical/lateral resistivity: 1.10
Anisotropy rise: 4.9 %
Input contact resistivity: 1.0e-06 ohm cm2
Contact/R: 1.02 %
Input mass: 0.20 electron masses
Input donor energy: 0.020 eV
Ionized share if donor density=n: 98.1 %
Density / conduction-band Nc: 0.45 %
Debye length: 35.9 nm
Mean free path / radius: 1.48 %
Mean aperture field: 0.000637 MV/cm
Field one Debye length inside edge: 0.001689 MV/cm
Input saturation speed: 2.0e+07 cm/s
Edge speed/saturation: 8.4 %
Input thermal conductivity: 2.0 W/cmK
Self-heating estimate: 0.0080 K
Input relative permittivity: 9.0
Planar fully depleted peak field: 2.81 MV/cm
Input breakdown field: 3.0 MV/cm
Input operating temperature: 425 K
Input mobility-law exponent: 1.5
Hot resistance factor: 1.69
Hot half-space resistance: 1316 ohm
no test failed
```
